# Polarisation functions and the Si-O-Si angle of disiloxane

## What the setting adds

Put one electron in a $p_x$ orbital on an atom and apply a weak uniform electric field $F$ along $z$. In atomic units the perturbation is $Fz$. Suppose that the basis holds only s and p functions on that atom. The matrix elements that could describe a response are

$$\langle s|z|p_x\rangle,\qquad \langle p_y|z|p_x\rangle,\qquad \langle p_z|z|p_x\rangle .$$

The first two integrands are odd in $x$, because $p_x$ is odd and the other factors are even. The third is odd in $x$ for the same reason. The diagonal element $\langle p_x|z|p_x\rangle$ vanishes because its integrand is odd in $z$. The electron therefore does not respond at all, however many s and p functions are supplied.

The missing function is easy to identify. Multiplying $x$ by $z$ gives $xz$, the angular shape of a $d_{xz}$ orbital. Add one such function at energy $\Delta>0$ above $p_x$, and write $m=\langle p_x|z|d_{xz}\rangle$. The energy then follows from

$$\begin{vmatrix}-E & Fm\\ Fm & \Delta-E\end{vmatrix}=0
\quad\Rightarrow\quad E^2-\Delta E-F^2m^2=0 .$$

The lower root is

$$E=\frac{\Delta-\sqrt{\Delta^2+4F^2m^2}}{2}\simeq-\frac{F^2m^2}{\Delta}
\qquad (|Fm|\ll\Delta).$$

In the opposite limit its leading term is $-|Fm|$. Functions of higher angular momentum than the occupied shells are called polarisation functions because they permit this kind of distortion. For oxygen and silicon the first such functions are d functions.

## From a field to a bridge angle

Disiloxane, H$_3$Si-O-SiH$_3$, has a bridge angle $\theta$. Let $\delta=\pi-\theta$ be the bend away from linearity. In a linear bridge with eclipsed SiH$_3$ groups, the threefold axis forbids a transverse field at oxygen. Bending allows one, and for a small bend it is proportional to $\delta$: $F\simeq f\delta$. If two electrons respond as above, a bending energy $c_1^{(0)}\delta^2$ becomes

$$\left(c_1^{(0)}-\frac{2f^2m^2}{\Delta}\right)\delta^2 .$$

The d function softens the bend, and a strong enough response makes the linear form unstable.

This model shows how a basis can decide a shape, but it omits two features of a molecule. Functions on neighbouring atoms can supply part of the missing response, and d functions may also lower the energy of the linear form through bonding. The second feature affects even the sign of the result. Let $L(\delta)\ge0$ be the energy lowering when functions are added to a variational calculation. If $G(\delta)$ is the energy of the bent form minus that of the linear form, then

$$G_{\rm new}(\delta)=G_{\rm old}(\delta)+L(0)-L(\delta).$$

The variational principle fixes the sign of each $L$, but not of their difference. Added functions favour bending if they help the bent form more, and favour linearity if they help the linear form more. The field model has $L(0)=0$ and can describe only the first case.

## The curve that should be compared

The Si-O length changes as the bridge bends, so a scan at one fixed length adds the strain of an unrelaxed bond to the bending energy. Let both bonds have length $r$, and define

$$V(\delta)=\min_r E(r,\delta).$$

At the minimising length $r_*(\delta)$, the chain rule gives

$$\frac{dV}{d\delta}=\frac{\partial E}{\partial\delta}
+\frac{\partial E}{\partial r}\frac{dr_*}{d\delta}
=\frac{\partial E}{\partial\delta},$$

because $\partial E/\partial r=0$ there. The rate at which the length changes drops out of the first derivative, but $\partial E/\partial\delta$ must still be taken at the relaxed length.

In the calculations below, $r_*$ comes from a parabola in $u=r^{-2}$,

$$E=Au^2+Bu+C,\qquad 2Au_*+B=0,\qquad r_*=\left(-\frac{2A}{B}\right)^{1/2}.$$

This choice builds in a bond that is stiffer in compression than in extension. To see this, write $E=A(u-u_*)^2+\text{constant}$. With $u'=-2r^{-3}$ and $u''=6r^{-4}$, the derivatives at the minimum are

$$E''=2A(u')^2=8Ar_*^{-6},\qquad E'''=6Au'u''=-72Ar_*^{-7}.$$

Their ratio is $E'''/E''=-9/r_*$, whereas a parabola in $r$ would give zero.

The slope of $V$ vanishes at $\delta=0$. To first order, a bend is described by a transverse vector. The threefold axis makes the slopes along three directions $120^\circ$ apart equal. The three vectors add to zero, so the slopes also add to zero, and each must vanish. A cubic term is still allowed by this symmetry. The polynomial used here,

$$V(\delta)-V(0)=c_1x+c_2x^2+c_3x^3,\qquad x=\delta^2,$$

is therefore an interpolant through four angles and not an exact expansion.

## Reading the angle and the barrier

Setting the derivative with respect to $x$ to zero gives

$$c_1+2c_2x+3c_3x^2=0,
\qquad x_*=\frac{-c_2+\sqrt{c_2^2-3c_1c_3}}{3c_3}.$$

Multiplying numerator and denominator by $c_2+\sqrt{c_2^2-3c_1c_3}$ turns the numerator into $-3c_1c_3$, so that

$$x_*=\frac{-c_1}{c_2+\sqrt{c_2^2-3c_1c_3}} .$$

For $c_2>0$ this form remains usable when $c_3$ is small. The second derivative at this root is $2c_2+6c_3x_*=2\sqrt{c_2^2-3c_1c_3}$, which is positive, so the root is a minimum. It describes a bent molecule when $x_*>0$. The linearisation barrier is $B=V(0)-V(x_*)$.

For $c_3=0$, $c_1<0$ and $c_2>0$,

$$x_*=-\frac{c_1}{2c_2},\qquad
B=-c_1x_*-c_2x_*^2=\frac{c_1^2}{2c_2}-\frac{c_1^2}{4c_2}=\frac{c_1^2}{4c_2}.$$

Differentiating $\delta_*^2=-c_1/(2c_2)$ at fixed $c_2$ shows how sensitive the angle is:

$$2\delta_*\frac{d\delta_*}{dc_1}=-\frac{1}{2c_2}
\quad\Rightarrow\quad
\frac{d\delta_*}{dc_1}=-\frac{1}{4c_2\delta_*}.$$

The sensitivity grows without limit as the minimum approaches linearity. Near that point a small error in the energy curve becomes a large error in the angle.

## Disiloxane in four nested bases

The example uses closed-shell Hartree-Fock theory and the 6-31G basis, with a set of five d functions added to silicon, to oxygen, or to both. The hydrogen basis is unchanged. The Si-H length is held at 1.48 angstrom and the O-Si-H angle at $109.5^\circ$. The in-plane hydrogens point away from the far silicon. The scan covers $\theta=180^\circ$, $162^\circ$, $144^\circ$ and $126^\circ$. Below, $G$ means $V(144^\circ)-V(180^\circ)$.

| d functions | Angle (deg) | Barrier (eV) | $G$ (eV) |
|---|---:|---:|---:|
| none | 180.0 | 0 | 0.1406 |
| Si | 180.0 | 0 | 0.1338 |
| O | 140.0 | 0.0686 | −0.0661 |
| Si and O | 166.2 | 0.0004 | 0.0146 |

For d functions on oxygen alone, the printed coefficients are $c_1=-0.2822$ eV/rad$^2$ and $c_2=0.2921$ eV/rad$^4$, and $c_3$ is small. The quartic formulas give

$$x_*=\frac{0.2822}{2(0.2921)}=0.483,\qquad
\delta_*=0.695\ \text{rad}=39.8^\circ,$$

$$B=\frac{(0.2822)^2}{4(0.2921)}=0.068\ \text{eV}.$$

The angle is thus about $140^\circ$, in agreement with the full interpolant.

The separate effects on $G$ follow by subtraction. Silicon d functions alone change it by $-0.007$ eV, and oxygen d functions alone by $-0.207$ eV. If the effects were additive, the doubly polarised basis would have

$$G=0.1406-0.0067-0.2067=-0.0728\ \text{eV}.$$

The computed value is $+0.0146$ eV, so the interplay is $+0.087$ eV. It is too large for the two settings to be judged separately. The later digits depend on the form of the d set: with six Cartesian d functions on each heavy atom, the doubly polarised $G$ at the same bond lengths is $+0.0170$ eV instead of $+0.0146$ eV.

The order of addition makes the point clearer. Once oxygen has d functions, adding them to silicon changes $G$ by

$$0.0146-(-0.0661)=+0.0807\ \text{eV}.$$

By the relation between $G$ and $L$, the silicon functions then lower the linear form by 0.081 eV more than the bent form. The field model cannot produce this sign. One conjecture is that silicon d functions accept oxygen lone-pair density more effectively in the linear bridge; the energies alone do not establish that route.

Could the effect of oxygen d functions be merely that of a larger basis? A control used a triple-zeta set stripped to s and p functions on silicon and oxygen. It has 66 functions, more than the 62 of the doubly polarised basis. At the 6-31G bond lengths its value of $G$ is $+0.167$ eV. Greater radial freedom did not reproduce the shift to $-0.066$ eV found with 52 functions when oxygen carries d functions. This supports an angular origin for the shift in this molecule.

## How firm is the 166-degree minimum?

With both atoms polarised, $c_1=-0.0134$ eV/rad$^2$, $c_2=0.1126$ eV/rad$^4$ and $c_3=0.0384$ eV/rad$^6$. The square root in the formula for $x_*$ is 0.1193 in the same units as $c_2$, and

$$x_*=\frac{0.0134}{0.1126+0.1193}=0.0578,\qquad
\delta_*=0.240\ \text{rad}=13.8^\circ .$$

This gives the tabulated $166.2^\circ$, but the decimal should not be taken as accuracy. The quartic sensitivity is about

$$\frac{1}{4(0.1126)(0.240)}\simeq 9\ \text{rad per eV/rad}^2 .$$

A change of only 0.001 eV/rad$^2$ in $c_1$ moves the angle by about half a degree, and a rise of 0.0134 eV/rad$^2$ removes the bent minimum.

The numerical error is also visible on this scale. In a test at $153^\circ$ and $r=1.66$ angstrom, the angular interpolation differed from directly computed energies by at most 0.00008 eV over the four bases. That is a fifth of the 0.0004 eV barrier. In addition, the bond fit at $162^\circ$ used energy differences interpolated from the other angles. A force test of that procedure in unpolarised 6-31G gave a bending slope of 0.2139 eV/rad, against 0.2145 eV/rad from the scan. The remaining bond slope was $-0.017$ eV/angstrom. In the doubly polarised basis, the bond minimum at $162^\circ$ lies 0.03 angstrom from the one length computed at that angle. A bond-slope error of 0.017 eV/angstrom over this distance would shift the energy by about 0.0005 eV, more than the barrier itself. The tabulated barrier is therefore not resolved. Energies computed directly at lengths about 0.01 angstrom either side of the bond minimum bear this out: relative to the linear form they give about $+0.0003$ eV at $162^\circ$ and $-0.00005$ eV at $166^\circ$, which moves the minimum to about $169^\circ$ and lowers the barrier to about 0.0001 eV. The safe reading is a nearly flat curve close to linearity.

Nuclear motion leads to the same reading. Let $M$ be the mass of an SiH$_3$ group, placed at silicon, and $m_O$ that of oxygen. For a small bend the silicon pair and the oxygen separate by $r\delta/2$. Their reduced mass is $2Mm_O/(2M+m_O)$, so the kinetic energy is $I\dot\delta^2/2$ with

$$I=\frac{2Mm_O}{2M+m_O}\frac{r^2}{4},\qquad
\frac1I=\frac1{r^2}\left(\frac2M+\frac4{m_O}\right).$$

At the linear bond length this gives $I=8.42$ u angstrom$^2$. There are two transverse directions, so the lowest level without angular momentum about the axis obeys, in atomic units,

$$-\frac{1}{2I}\left(\frac{d^2\psi}{d\delta^2}
+\frac1\delta\frac{d\psi}{d\delta}\right)+V\psi=E\psi .$$

Its energy is 0.0038 eV above the minimum, nearly ten times the tabulated barrier. Letting rigid SiH$_3$ groups turn with the bend raises $I$ to 10.7 u angstrom$^2$ and lowers this level to 0.0032 eV, still well above the barrier. Within this small-bend model, the barrier does not confine the molecule to a bent shape.

## Correlation changes the verdict in this basis

Hartree-Fock theory omits electron correlation. Second-order Møller-Plesset theory (MP2), with core orbitals frozen and the same doubly polarised basis, gives an angle of $144.7^\circ$ and a barrier of 0.0158 eV, or about 1.5 kJ/mol. The value of $G$ moves from $+0.0146$ to $-0.0157$ eV. This shift of $-0.030$ eV is about a quarter of the net polarisation shift, $0.0146-0.1406=-0.126$ eV. It matters greatly because polarisation has already brought the bending curve close to the threshold. The size of the shift depends on the basis. With def2-TZVP, at fixed Si-O lengths of 1.625 and 1.6375 angstrom for the linear and bent forms, $G$ is about $+0.023$ eV in Hartree-Fock theory and $-0.017$ eV in MP2, a correlation shift of about $-0.040$ eV.

The comparison exposes a trap. Hartree-Fock with d functions on oxygen alone gives $140.0^\circ$, much nearer the MP2 angle than the $166.2^\circ$ of the balanced basis. Its barrier, however, is more than four times the MP2 barrier. The similar angle reflects compensation between an unbalanced basis and missing correlation, not a similar energy curve.

Relaxing the bonds again with MP2 has a smaller effect. Keeping the Hartree-Fock lengths, which already vary with the angle, along the MP2 scan changes the angle from $144.7^\circ$ to $145.3^\circ$ and the barrier from 0.0158 to 0.0144 eV. The barrier error is about 9% of the relaxed MP2 value, even though the MP2 bonds are about 0.02 angstrom longer.

The frozen SiH$_3$ groups cause an error of similar size. In Hartree-Fock theory at $144^\circ$ and $r=1.66$ angstrom, a tilt of about $1^\circ$ lowers the energy by 0.002 eV. At linearity symmetry removes the first-order tilt force. If the same lowering applied to MP2, the barrier would rise to about 0.018 eV. Changes in Si-H length, umbrella angle and torsion were not sized.

## Choosing the setting

For a siloxane bridge like this one, the results support the following choices.

- Put polarisation functions on both oxygen and silicon. Omitting them from oxygen gives a linear Hartree-Fock molecule; omitting them from silicon alone gives a barrier far above that of the balanced basis.
- Judge a basis by the energy curve as well as the angle. A difference such as $G$ remains informative when the minimum is linear and the barrier is zero.
- Relax the Si-O length at each angle, and do so with the same method as the energy when errors of 0.001 eV matter.
- Include correlation before interpreting a barrier of this size, then enlarge the basis. The scans contain no f functions, and the Hartree-Fock and correlation parts of $G$ each move by about 0.01 eV in a triple-zeta basis, so the MP2 angle and barrier are not shown to have converged.

The gas-phase molecule has a bridge angle of very roughly $140^\circ$ to $150^\circ$, and typical bridges in silica lie in a similar rough range. The MP2 result falls there, but this does not prove convergence, since errors from the limited basis and from MP2 may cancel. At 300 K the thermal energy is 0.026 eV, larger than the MP2 barrier, so the free molecule samples a wide range of angles. A classical distribution on the MP2 curve is centred near $145^\circ$ with a spread of about $12^\circ$; nearly linear shapes remain uncommon, because few bend directions lead to them. A silica network breaks the assumption of an isolated bridge: rings and neighbouring tetrahedra constrain each angle. Their effect was not calculated, and the molecular barrier should not be used as the barrier for a bridge in the glass.

The full profiles and bond lengths are in the numerical output below.

## Calculated quantities

```
Scan angles (deg): 180 162 144 126
Si-O scan lengths (angstrom): 1.61 1.66 1.71
Frozen Si-H 1.48 angstrom; O-Si-H 109.5 deg
HF 6-31G none: functions 47
  angle 180.0 deg; barrier 0.00000 eV
  relaxed lengths (angstrom): 1.6691 1.6742 1.6895 1.7138
  V relative to linear (eV): 0.00000 0.03326 0.14057 0.36868
  c1,c2,c3 (eV/rad^2,4,6): 0.3334 0.0299 0.0699
HF 6-31G d(Si): functions 57
  angle 180.0 deg; barrier 0.00000 eV
  relaxed lengths (angstrom): 1.6291 1.6324 1.6421 1.6577
  V relative to linear (eV): 0.00000 0.03062 0.13384 0.35057
  c1,c2,c3 (eV/rad^2,4,6): 0.3013 0.0878 0.0195
HF 6-31G d(O): functions 52
  angle 140.0 deg; barrier 0.06855 eV
  relaxed lengths (angstrom): 1.6566 1.6593 1.6678 1.6821
  V relative to linear (eV): 0.00000 -0.02501 -0.06609 -0.02259
  c1,c2,c3 (eV/rad^2,4,6): -0.2822 0.2921 -0.0034
HF 6-31G d(both): functions 62
  angle 166.2 deg; barrier 0.00039 eV
  relaxed lengths (angstrom): 1.6269 1.6299 1.6385 1.6515
  V relative to linear (eV): 0.00000 -0.00019 0.01464 0.10393
  c1,c2,c3 (eV/rad^2,4,6): -0.0134 0.1126 0.0384
V(144)-V(180), d(Si) change: -0.00673 eV
V(144)-V(180), d(O) change: -0.20667 eV
V(144)-V(180), interplay: 0.08747 eV
TZ-sp functions: 66
TZ-sp V(144)-V(180): 0.16746 eV
MP2 d(both): angle 144.7 deg
MP2 d(both): barrier 0.01576 eV
MP2 relaxed lengths (angstrom): 1.6472 1.6506 1.6604 1.6747
MP2 V relative to linear (eV): 0.00000 -0.00685 -0.01573 0.02177
MP2 on HF path: 145.3 deg, 0.01441 eV
Largest off-grid angular error: 0.000077 eV
Shared-integral energy error: 1.24e-11 eV
6-31G slope at 162 deg, scan: 0.21447 eV/rad
6-31G slope at 162 deg, force: 0.21388 eV/rad
6-31G residual bond slope: -0.01746 eV/angstrom
SiH3 tilt at 144 deg: 0.98 deg
SiH3 tilt lowering at 144 deg: 0.00204 eV
Bending inertia: 8.421 u angstrom^2
HF d(both) bending zero-point: 0.00379 eV
Thermal energy at 300 K: 0.02585 eV
```
